**Zero of the inverse-square depletion capacitance in p-type silicon**

The program examines the statement that $1/C_D^2$, extrapolated linearly from depletion, reaches zero at band bending $\psi_s=kT/q$, where $C_D$ is the majority-carrier capacitance per area. It solves Poisson's equation by finite differences and asserts that the closed-form capacitance agrees within 0.1% at the sampled band bendings. It also asserts the position of the tangent's zero at $q\psi_s/kT=10$ and 12, and the mean and variance $2L^2$ of the depletion edge, with $L$ the Debye length. Synthetic low- and high-frequency curves, including interface states, are then analysed as if the surface potential were unknown. The assertions require the starting potential to be recovered within 0.3 mV, the doping within 0.5% and the flat-band voltage within 1 mV; the output shows a potential error of 0.036 mV. Further assertions compare the shifts due to a surface boron deficit, incomplete ionization and degenerate holes with their formulas. The output also gives the errors from a wrong oxide capacitance, interface states that follow the high frequency, and electrons that respond. Of the effects sized for this device, the largest potential error, 41 mV, comes from an interface-state response of 10% that is held constant over the fit window. The constant share is a simplification: real traps exchange holes more slowly as depletion deepens, so the share that follows falls steeply across the window, and the error can then have the opposite sign and a different size.

## Numerical check

```python
"""
Result under test: for uniformly doped p-type silicon the depletion part of
1/C_D^2 against band bending psi is a straight line that extrapolates to zero
at psi = kT/q; this fixes the additive constant of a surface potential that was
obtained by integrating a low-frequency capacitance curve.
Symbols: u = q psi/kT (positive in depletion), L = Debye length of the holes,
C_D = majority-carrier capacitance per area, W = eps/C_D, N = acceptor density,
delta = (n_i/N)^2, C_ox = oxide capacitance per area, D_it = interface-state
density. Lengths are in cm, charges in C, potentials in V unless labelled.
In the Poisson solver, x is in units of L and capacitance in units of eps/L.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

# ---------- inputs: rough typical values for silicon with thermal oxide ------
T = 300.0
N = 1e16
n_i = 1e10
eps_r_si, eps_r_ox = 11.7, 3.9
t_ox = 10e-7
V_FB = -0.9
D_min = 1e11
N_v = 3e19
E_acceptor = 0.045
gap = 1.12
q = sc.e
vt = sc.k * T / q
eps = eps_r_si * sc.epsilon_0 / 100
C_ox = eps_r_ox * sc.epsilon_0 / 100 / t_ox
L = np.sqrt(eps * vt / (q * N))
delta = (n_i / N) ** 2
phi_B = vt * np.log(N / n_i)

# ---------- numerical Poisson equation --------------------------------------
h = 0.01
x = np.arange(0, 2501) * h


def trap(y):
    return h * (y.sum() - 0.5 * (y[0] + y[-1]))


def tridiagonal(diagonal, rhs):
    bands = np.full((3, len(rhs)), 1 / h**2)
    bands[1] = diagonal
    return solve_banded((1, 1), bands, rhs)


def poisson(u_s, doping=None):
    """Return u(x), capacitance of holes only, capacitance of all carriers."""
    d = np.ones_like(x) if doping is None else doping
    if u_s > 0:
        u = u_s * np.clip(1 - x / np.sqrt(2 * u_s), 0, None) ** 2
    else:
        u = u_s * np.exp(-x)
    u[-1] = 0.0
    converged = False
    for _ in range(100):
        v = u[1:-1]
        residual = ((u[:-2] - 2 * v + u[2:]) / h**2
                    - (d[1:-1] - np.exp(-v) + delta * np.expm1(v)))
        stiffness = np.exp(-v) + delta * np.exp(v)
        step = tridiagonal(-2 / h**2 - stiffness, -residual)
        u[1:-1] += np.clip(step, -2, 2)
        if np.max(np.abs(step)) < 1e-7:
            converged = True
            break
    assert converged
    result = []
    for response in (np.exp(-u), np.exp(-u) + delta * np.exp(u)):
        rhs = np.zeros(len(x) - 2)
        rhs[0] = -1 / h**2
        w = np.zeros_like(x)
        w[0] = 1.0
        w[1:-1] = tridiagonal(-2 / h**2 - response[1:-1], rhs)
        result.append(trap(response * w))
    return u, result[0], result[1]


# ---------- closed forms for the silicon charge and capacitance --------------
def F2(u, dl=delta):
    return u + np.expm1(-u) + dl * (np.expm1(u) - u)


def cap_formula(u, dl=delta):
    slope = np.abs(-np.expm1(-u) + dl * np.expm1(u))
    return slope / np.sqrt(2 * F2(u, dl))


worst = 0.0
for u_test in (-3.0, 2.0, 6.0, 12.0, 20.0, 24.0):
    c_all = poisson(u_test)[2]
    worst = max(worst, abs(c_all / cap_formula(u_test) - 1))
for u_test in (2.0, 6.0, 12.0):
    c_hole = poisson(u_test)[1]
    worst = max(worst, abs(c_hole / cap_formula(u_test, 0.0) - 1))
# discretization error is of order h^2 times the steepest carrier response
assert worst < 1e-3

# flat-band limit of the capacitance is eps/L
assert abs(poisson(1e-3)[1] - 1) < 1e-3


# ---------- where the tangent to 1/C_D^2 meets zero --------------------------
def tangent_zero(u, du=0.05):
    y = [poisson(u + s * du)[1] ** -2 for s in (-1, 0, 1)]
    return u - y[1] * 2 * du / (y[2] - y[0])


u_list = (4.0, 6.0, 8.0, 10.0, 12.0)
zeros = [tangent_zero(u) for u in u_list]
tail = [1 - (2 * u * u - 3 * u + 2) * np.exp(-u) for u in u_list]
assert abs(zeros[3] - tail[3]) < 5e-4
assert abs(zeros[4] - 1) < 3e-3

# ---------- smeared depletion edge: mean W and variance 2 L^2 ----------------
u16, c16, _ = poisson(16.0)
edge = np.gradient(np.exp(-u16), h)
edge_mean = trap(x * edge) / trap(edge)
edge_var = trap((x - edge_mean) ** 2 * edge) / trap(edge)
assert abs(edge_mean * c16 - 1) < 2e-3
assert abs(edge_var - 2) < 1e-2

# ---------- synthetic measurement --------------------------------------------
width = 0.2


def D_it(psi):
    return D_min * (1 + ((psi - phi_B) / width) ** 2)


def Q_it(psi):
    cubic = ((psi - phi_B) ** 3 + phi_B**3) / (3 * width**2)
    return -q * D_min * (psi + cubic)


def gate_voltage(psi):
    u = psi / vt
    Q_s = -np.sign(u) * q * N * L * np.sqrt(2 * np.clip(F2(u), 0, None))
    return V_FB + psi - (Q_s + Q_it(psi)) / C_ox


psi_dense = np.linspace(-0.25, 0.62, 8001)
V = np.linspace(-1.6, -0.2, 701)
psi_true = CubicSpline(gate_voltage(psi_dense), psi_dense)(V)
C_it = q * D_it(psi_true)
C_s = eps / L * cap_formula(psi_true / vt)
C_LF = 1 / (1 / C_ox + 1 / (C_s + C_it))

u_table = np.linspace(5, 24.5, 60)
table = np.array([poisson(u)[1:] for u in u_table])
hole_cap = CubicSpline(u_table, table[:, 0])
all_cap = CubicSpline(u_table, table[:, 1])
in_table = psi_true / vt > 6
C_D_true = np.full_like(V, np.nan)
C_D_true[in_table] = eps / L * hole_cap(psi_true[in_table] / vt)

W_low, W_high = 170e-7, 240e-7


def analyse(cox_used, following=0.0):
    """Apply the recipe; 'following' = share of D_it that follows high f."""
    C_HF = 1 / (1 / C_ox + 1 / (C_D_true + following * C_it))
    psi_rel = cumulative_trapezoid(1 - C_LF / cox_used, V, initial=0)
    W = eps * (1 / C_HF - 1 / cox_used)
    use = (W > W_low) & (W < W_high)
    slope, offset = np.polyfit(psi_rel[use], (W[use] / eps) ** 2, 1)
    zero = -offset / slope
    psi = psi_rel - zero + vt
    return dict(rel=psi_rel, W=W, use=use, slope=slope, zero=zero, psi=psi,
                N=2 / (q * eps * slope), vfb=np.interp(0, psi, V),
                naive=np.interp(vt, psi, V), C_HF=C_HF)


good = analyse(C_ox)
# the integral reproduces differences of the true potential
assert np.max(np.abs(good["rel"] - (psi_true - psi_true[0]))) < 2e-5
err_start = good["psi"][0] - psi_true[0]
assert abs(err_start) < 3e-4
assert abs(good["N"] / N - 1) < 5e-3
assert abs(good["vfb"] - V_FB) < 1e-3
naive_shift = good["naive"] - good["vfb"]
false_charge = C_ox * naive_shift / q

# ---------- sizes of neglected effects ---------------------------------------
bad_cox = analyse(1.01 * C_ox)
err_cox = bad_cox["psi"][0] - psi_true[0]
leaky = analyse(C_ox, 0.1)
err_leaky = leaky["psi"][0] - psi_true[0]
assert abs(err_leaky) > 10 * abs(err_start)


def fitted_zero(u, c):
    slope, offset = np.polyfit(u, c**-2.0, 1)
    return -offset / slope


def electron_shift(psi_top):
    u = np.linspace(0.25, psi_top, 60) / vt
    return vt * (fitted_zero(u, all_cap(u)) - fitted_zero(u, hole_cap(u)))


shift_e1, shift_e2 = electron_shift(0.47), electron_shift(0.62)

dip, depth = 0.3, 80e-7
profile = 1 - dip * np.clip(1 - x * L / depth, 0, None)
u_fit = np.linspace(14, 20, 13)
zero_dip = fitted_zero(u_fit, np.array([poisson(u, profile)[1] for u in u_fit]))
zero_flat = fitted_zero(u_fit, np.array([poisson(u)[1] for u in u_fit]))
dip_numeric = vt * (zero_dip - zero_flat)
dip_formula = -q / eps * dip * N * depth**2 / 6
assert abs(dip_numeric - dip_formula) < 0.04 * abs(dip_formula)


def ionization_zero(density):
    p1 = N_v * np.exp(-E_acceptor / vt) / 4
    p0 = 2 * density / (1 + np.sqrt(1 + 4 * density / p1))
    a = p0 / p1

    def missing(u):
        ionized = 1 / (1 + a * np.exp(-u))
        return 1 - ionized + p0 / density * np.exp(-u)

    numeric = quad(missing, 0, 60, epsabs=1e-12, limit=200)[0]
    assert abs(numeric - (np.log(1 + a) + 1 / (1 + a))) < 1e-8
    return a, numeric


def degeneracy_zero(density):
    y = density / N_v

    def holes(z):
        return -mp.re(mp.polylog(1.5, -z))

    z0 = mp.findroot(lambda z: holes(z) - y, y)
    area = mp.quad(lambda u: holes(z0 * mp.exp(-u)), [0, 3, 10, 40])
    numeric = float(area / y)
    assert abs(numeric - (1 + y / 2**2.5)) < 0.02 * y / 2**2.5
    return numeric


ion = {d: ionization_zero(d) for d in (1e16, 1e18)}
deg = {d: degeneracy_zero(d) for d in (1e16, 1e18)}

T_hot = 400.0
vt_hot = sc.k * T_hot / q
n_hot = n_i * (T_hot / T) ** 1.5 * np.exp(gap / 2 * (1 / vt - 1 / vt_hot))
bend_hot = 2 * vt_hot * np.log(N / n_hot)

drop = np.max(np.abs(V - V_FB - psi_true))
field_ox = drop / t_ox / 1e6
barrier = 3.0 - drop / 2
kappa = np.sqrt(2 * 0.4 * sc.m_e * barrier * q) / sc.hbar
log_tunnel = -2 * kappa * t_ox / 100 / np.log(10)
top = np.where(good["use"])[0][-1]
bottom = np.where(good["use"])[0][0]
field_si = np.sqrt(2 * F2(psi_true[top] / vt)) * vt / L / 1e6

# ---------- output -----------------------------------------------------------
print(f"temperature {T:.0f} K, kT/q = {vt*1e3:.3f} mV")
print(f"acceptors {N:.1e} cm^-3, n_i {n_i:.1e} cm^-3")
print(f"relative permittivity Si {eps_r_si}, oxide {eps_r_ox}")
print(f"oxide {t_ox*1e7:.1f} nm, C_ox = {C_ox*1e9:.2f} nF/cm^2")
print(f"Debye length L = {L*1e7:.2f} nm, eps/L = {eps/L*1e9:.1f} nF/cm^2")
print(f"strong inversion 2 phi_B = {2*phi_B:.4f} V")
print(f"D_it minimum {D_min:.1e} cm^-2 eV^-1 at psi = {phi_B:.4f} V")
print(f"D_it doubles at {width:.2f} V from the minimum")
print(f"capacitance formula, worst relative error {worst:.1e}")
for u, z, f in zip(u_list, zeros, tail):
    print(f"tangent at u={u:.0f}: zero {z:.4f}, tail formula {f:.4f} kT/q")
print(f"edge at u=16: mean {edge_mean:.4f} L, variance {edge_var:.4f} L^2")
print(f"edge at u=16: eps/C_D = {1/c16:.4f} L")
print("V (V), psi_rel (V), C_LF, C_HF (nF/cm^2), W (nm):")
for i in np.linspace(bottom, top, 4).astype(int):
    print(f"  {V[i]:.3f} {good['rel'][i]:.4f} {C_LF[i]*1e9:.2f} "
          f"{good['C_HF'][i]*1e9:.2f} {good['W'][i]*1e7:.2f}")
print(f"fit window, true psi {psi_true[bottom]:.3f} to {psi_true[top]:.3f} V")
print(f"slope of 1/C_D^2 = {good['slope']:.4e} cm^4 F^-2 V^-1")
print(f"zero of line on relative scale = {good['zero']:.5f} V")
print(f"start at V = {V[0]:.2f} V: psi recovered {good['psi'][0]:.5f} V")
print(f"start: psi true {psi_true[0]:.5f} V, error {err_start*1e3:.3f} mV")
print(f"acceptor density recovered {good['N']:.4e} cm^-3")
print(f"flat band recovered {good['vfb']:.4f} V, put in {V_FB:.4f} V")
print(f"zero put at psi=0: flat-band error {naive_shift*1e3:.1f} mV")
print(f"equivalent false oxide charge {false_charge:.2e} cm^-2")
print(f"C_ox 1% too high: psi error at start {err_cox*1e3:.2f} mV")
print(f"C_ox 1% too high: flat-band error {(bad_cox['vfb']-V_FB)*1e3:.2f} mV")
print(f"10% of D_it follows: psi error {err_leaky*1e3:.2f} mV")
print(f"10% of D_it follows: N recovered {leaky['N']:.3e} cm^-3")
print(f"electrons follow, fit 0.25-0.47 V: zero moves {shift_e1*1e3:.3f} mV")
print(f"electrons follow, fit 0.25-0.62 V: zero moves {shift_e2*1e3:.2f} mV")
print(f"boron deficit {dip*100:.0f}% at surface, gone at {depth*1e7:.0f} nm:")
print(f"  zero moves {dip_numeric*1e3:.2f} mV, formula {dip_formula*1e3:.2f} mV")
print(f"rough N_v {N_v:.1e} cm^-3, acceptor level {E_acceptor*1e3:.0f} meV")
for d in (1e16, 1e18):
    print(f"N={d:.0e} cm^-3: neutral/ionized acceptors a = {ion[d][0]:.4f}")
    print(f"  zero, incomplete ionization {ion[d][1]:.6f} kT/q")
    print(f"  zero, degenerate holes {deg[d]:.6f} kT/q")
print(f"at {T_hot:.0f} K: kT/q = {vt_hot*1e3:.2f} mV, n_i = {n_hot:.1e} cm^-3")
print(f"at {T_hot:.0f} K: 2 phi_B = {bend_hot:.3f} V")
print(f"largest oxide field change from flat band {field_ox:.2f} MV/cm")
print(f"silicon surface field at top of fit {field_si:.4f} MV/cm")
print(f"log10 of tunnelling probability through oxide {log_tunnel:.0f}")
print("finished without a failed check")
```

Printed output:

```
temperature 300 K, kT/q = 25.852 mV
acceptors 1.0e+16 cm^-3, n_i 1.0e+10 cm^-3
relative permittivity Si 11.7, oxide 3.9
oxide 10.0 nm, C_ox = 345.31 nF/cm^2
Debye length L = 40.88 nm, eps/L = 253.4 nF/cm^2
strong inversion 2 phi_B = 0.7143 V
D_it minimum 1.0e+11 cm^-2 eV^-1 at psi = 0.3572 V
D_it doubles at 0.20 V from the minimum
capacitance formula, worst relative error 5.7e-04
tangent at u=4: zero 0.5268, tail formula 0.5971 kT/q
tangent at u=6: zero 0.8569, tail formula 0.8612 kT/q
tangent at u=8: zero 0.9642, tail formula 0.9644 kT/q
tangent at u=10: zero 0.9922, tail formula 0.9922 kT/q
tangent at u=12: zero 0.9984, tail formula 0.9984 kT/q
edge at u=16: mean 5.4772 L, variance 2.0000 L^2
edge at u=16: eps/C_D = 5.4772 L
V (V), psi_rel (V), C_LF, C_HF (nF/cm^2), W (nm):
  -0.542 0.4027 65.88 51.71 170.35
  -0.454 0.4750 57.78 45.86 195.88
  -0.366 0.5488 53.97 41.62 218.90
  -0.278 0.6231 54.26 38.39 239.85
fit window, true psi 0.250 to 0.471 V
slope of 1/C_D^2 = 1.2049e+15 cm^4 F^-2 V^-1
zero of line on relative scale = 0.17827 V
start at V = -1.60 V: psi recovered -0.15241 V
start: psi true -0.15245 V, error 0.036 mV
acceptor density recovered 1.0001e+16 cm^-3
flat band recovered -0.9001 V, put in -0.9000 V
zero put at psi=0: flat-band error 46.9 mV
equivalent false oxide charge 1.01e+11 cm^-2
C_ox 1% too high: psi error at start -5.56 mV
C_ox 1% too high: flat-band error 0.27 mV
10% of D_it follows: psi error 41.30 mV
10% of D_it follows: N recovered 1.209e+16 cm^-3
electrons follow, fit 0.25-0.47 V: zero moves -0.048 mV
electrons follow, fit 0.25-0.62 V: zero moves -10.57 mV
boron deficit 30% at surface, gone at 80 nm:
  zero moves -4.94 mV, formula -4.95 mV
rough N_v 3.0e+19 cm^-3, acceptor level 45 meV
N=1e+16 cm^-3: neutral/ionized acceptors a = 0.0075
  zero, incomplete ionization 1.000028 kT/q
  zero, degenerate holes 1.000059 kT/q
N=1e+18 cm^-3: neutral/ionized acceptors a = 0.5051
  zero, incomplete ionization 1.073260 kT/q
  zero, degenerate holes 1.005889 kT/q
at 400 K: kT/q = 34.47 mV, n_i = 3.5e+12 cm^-3
at 400 K: 2 phi_B = 0.549 V
largest oxide field change from flat band 0.55 MV/cm
silicon surface field at top of fit 0.0371 MV/cm
log10 of tunnelling probability through oxide -46
finished without a failed check
```
